# Counting Dwell Times in Random Telegraph Noise from Oxide Traps

## Problem

A trap near the Si/SiO2 interface of a small transistor captures and emits single electrons. Each capture lowers the channel current by a fixed step, and each emission restores it. The current is therefore a random telegraph signal.

While the trap is empty, the probability of capture in a short time \(dt\) is \(dt/\tau_c\). While it is filled, the probability of emission is \(dt/\tau_e\). Both rates are constant in time and do not depend on what happened earlier. The times \(\tau_c\) and \(\tau_e\) are unknown and are to be estimated from a record.

1. How many transitions must be recorded so that each of the two mean times has a relative standard error of five percent? How long is the record on average if \(\tau_c=0.030\) s and \(\tau_e=0.010\) s?
2. Could a cleverer use of the same dwell times do with fewer?
3. How well does the record fix the energy of the trap level at 300 K?
4. What changes if a second trap is active in the same transistor?

The relative standard error is the standard deviation of the estimate, over many repeated records, divided by the true mean time.

## A tempting solution

Transitions are random events. When \(M\) random events are counted, the count fluctuates by about \(\sqrt M\), so its relative error is \(1/\sqrt M\). Setting this equal to 0.05 gives \(M=400\) transitions. One cycle of capture and emission contains two transitions and lasts \(0.030+0.010=0.040\) s on average. The record must hold 200 cycles, and 8 s are enough.

## Where it fails

The rule \(\sqrt M\) belongs to events that occur at one constant rate. Here the rate alternates between \(1/\tau_c\) and \(1/\tau_e\), and two unknowns are sought. A transition ends a dwell in one state, and the length of that dwell carries information about the mean time of that state alone. Of the 400 dwells, 200 concern \(\tau_c\) and 200 concern \(\tau_e\).

The argument would be sound if the two mean times were known in advance to be equal. All 400 dwells would then measure the same quantity. Without that knowledge, the quantity to count is the number of complete dwells in the state of interest, and its relation to the error has to be derived.

## Solution

### The law of one dwell

Take either state and call its mean time \(\tau\). Let \(S(t)\) be the probability that a dwell lasts longer than \(t\). To survive until \(t+dt\), it must survive until \(t\) and then not end during \(dt\):
\[
S(t+dt)=S(t)\left(1-\frac{dt}{\tau}\right)
\quad\Rightarrow\quad
\frac{dS}{dt}=-\frac{S}{\tau}.
\]
With \(S(0)=1\) the solution is \(S=e^{-t/\tau}\), and the probability density of the dwell time is
\[
f(t)=-\frac{dS}{dt}=\frac{1}{\tau}e^{-t/\tau}.
\]
Integration by parts gives the first two moments. The boundary terms vanish at both ends:
\[
E[t]=\int_0^\infty t f\,dt=\int_0^\infty e^{-t/\tau}dt=\tau,
\]
\[
E[t^2]=\int_0^\infty t^2 f\,dt=2\int_0^\infty t\,e^{-t/\tau}dt=2\tau E[t]=2\tau^2 .
\]
Hence
\[
\operatorname{Var}t=2\tau^2-\tau^2=\tau^2 .
\]
The standard deviation of a single dwell equals its mean, so one dwell by itself determines \(\tau\) with a relative standard error of 100 percent.

### The mean of N dwells

The estimator is \(\hat\tau=(t_1+\dots+t_N)/N\). Its expectation is \(\tau\), so it is unbiased. After each transition the escape rate depends on the present state alone, so the dwells are independent and the covariances between different dwells vanish:
\[
\operatorname{Var}\hat\tau=\frac{1}{N^2}\sum_{i=1}^N\operatorname{Var}t_i=\frac{N\tau^2}{N^2}=\frac{\tau^2}{N},
\qquad
\frac{\sqrt{\operatorname{Var}\hat\tau}}{\tau}=\frac{1}{\sqrt N}.
\]
Requiring \(1/\sqrt N\le 0.05\) gives
\[
N\ge\frac{1}{0.05^2}=400 .
\]
This is the number of dwells in **one** state. Both mean times need 400 dwells each, that is 800 transitions. Let the record start at an emission, which is not counted among the 800, and stop when the trap has completed 400 empty and 400 filled dwells. No dwell is then cut off, and the average length is
\[
400\,(0.030+0.010)\ \text{s}=16\ \text{s}.
\]
The tempting solution, with 200 dwells per state, reaches \(1/\sqrt{200}=0.071\), an error of 7.1 percent instead of 5.

The cost rises with the inverse square of the error: 100 dwells give 10 percent, 2500 give 2 percent and 10000 give 1 percent. For the present trap, the standard errors at \(N=400\) are 0.0015 s for \(\tau_c\) and 0.0005 s for \(\tau_e\). In practice \(\tau\) is unknown, and \(\hat\tau/\sqrt N\) is quoted as the estimated standard error.

### What five percent means

A standard error is not a bound. The sum \(s\) of \(N\) dwells has the gamma density
\[
f_N(s)=\frac{s^{N-1}e^{-s/\tau}}{(N-1)!\,\tau^N}.
\]
For \(N=1\) this is \(f\). If it holds for \(N\), adding one more dwell gives
\[
f_{N+1}(s)=\int_0^s f_N(u)f(s-u)\,du
=\frac{e^{-s/\tau}}{(N-1)!\,\tau^{N+1}}\int_0^s u^{N-1}du
=\frac{s^N e^{-s/\tau}}{N!\,\tau^{N+1}},
\]
which is the same form with \(N+1\) in place of \(N\). Integrating \(f_{400}\) from \(0.95\,N\tau\) to \(1.05\,N\tau\) gives a probability of 0.683 that the estimate lies within 5 percent of the truth. About one record in three misses by more. The probability of lying within 10 percent is 0.955.

A simulation of 20000 records, in which the transitions were drawn one by one from the rates, gave a relative standard error of 4.99 percent for \(\tau_c\) and probabilities of 0.684 and 0.955.

### Can another estimator do better?

Let \(T(t_1,\dots,t_N)\) be any estimator with finite variance that is unbiased for every \(\tau\). The joint density is \(F=\tau^{-N}e^{-\sum t_i/\tau}\). Define
\[
U=\frac{\partial\ln F}{\partial\tau}=-\frac N\tau+\frac{\sum t_i}{\tau^2}=\frac{1}{\tau^2}\sum_{i=1}^N(t_i-\tau).
\]
Its mean is zero. Its variance is \(E[U^2]=N\tau^2/\tau^4=N/\tau^2\), because the dwells are independent.

Unbiasedness means \(\int T F\,d^Nt=\tau\). Differentiating with respect to \(\tau\) under the integral, and using \(\partial F/\partial\tau=UF\), gives \(E[TU]=1\). Since \(E[U]=0\), also \(E[(T-\tau)U]=1\). The Cauchy-Schwarz inequality then yields
\[
1=\big(E[(T-\tau)U]\big)^2\le\operatorname{Var}T\;\frac{N}{\tau^2}
\quad\Rightarrow\quad
\operatorname{Var}T\ge\frac{\tau^2}{N}.
\]
The arithmetic mean attains this bound, so no unbiased estimator reaches 5 percent with fewer than 400 dwells.

If bias is allowed, another multiple of the sum gives a very small gain for every \(\tau\). An estimator drawn towards a guessed value can gain much more, but only if the guess is close to the truth. Take \(c\,s\) with \(s=\sum t_i\), for which \(E[s]=N\tau\) and \(E[s^2]=N\tau^2+N^2\tau^2\). The mean square error is
\[
E[(cs-\tau)^2]=\tau^2\left[c^2N(N+1)-2cN+1\right].
\]
Setting the derivative with respect to \(c\) to zero gives \(c=1/(N+1)\), and the bracket becomes
\[
\frac{N}{N+1}-\frac{2N}{N+1}+1=\frac{1}{N+1}.
\]
The relative root-mean-square error is \(1/\sqrt{N+1}\), so 399 dwells would do. This is why the requirement is best stated as "about 400".

### The trap level

In thermal equilibrium, which for a transistor requires a drain voltage small enough that the channel has a single Fermi level, the trap is filled for a fraction \(\tau_e/(\tau_c+\tau_e)\) of the time and empty for \(\tau_c/(\tau_c+\tau_e)\). Let \(E_T\) be the effective trap level at the applied gate voltage and \(E_F\) the Fermi level of the channel. The ratio of the two probabilities is the Boltzmann factor:
\[
\frac{\tau_e}{\tau_c}=e^{-(E_T-E_F)/kT}
\quad\Rightarrow\quad
E_T-E_F=kT\ln\frac{\tau_c}{\tau_e}.
\]
At 300 K, \(kT=0.02585\) eV, and the level lies \(0.02585\ln 3=0.0284\) eV above the Fermi level.

For small errors, \(\delta\ln\tau\approx\delta\tau/\tau\). The two estimates are independent, so their relative variances add:
\[
\sigma\!\left[\ln\frac{\hat\tau_c}{\hat\tau_e}\right]\approx\sqrt{\frac1N+\frac1N}=\sqrt{\frac{2}{400}}=0.0707 .
\]
The same simulation gave 0.0709. The standard error of the level is \(0.02585\times0.0707=0.0018\) eV.

The word "effective" matters here. If the filled trap has two equivalent spin states and the empty trap one, the Boltzmann factor is multiplied by two, and the inferred level rises by \(kT\ln2=0.0179\) eV. That is ten times the statistical error, and more dwells do not remove it.

### A second trap

Let trap B have a current step that can be told apart from that of trap A, with mean capture time 2.0 s and mean emission time 1.0 s. The dwells of A are read by following A's own step through any transitions of B. If B does not influence A, the escape rates of A are unchanged, and so is the number 400.

Two nearby traps repel each other's electrons. As a model, let a filled trap lengthen the other's capture time by a factor \(g=1.10\) and leave the emission times unchanged. The empty dwells of A now depend on the state of B, which persists over many dwells, so they are no longer independent of one another. The filled dwells still end at the constant rate \(1/\tau_e\), and for \(\tau_e\) the number 400 remains valid. Let \(v\) be the variance of one empty dwell and \(C_k\) the covariance of two empty dwells \(k\) cycles apart. Among \(N\) dwells there are \(N-k\) such pairs, each counted twice in the square of the sum:
\[
\operatorname{Var}\hat\tau=\frac1N\left[v+2\sum_{k=1}^{N-1}\left(1-\frac kN\right)C_k\right].
\]

To find \(C_k\), use \(2\times2\) matrices whose rows and columns label B as empty or filled. Let \(G_0\) and \(G_1\) contain the transition rates of B while A is empty and filled, with each diagonal element making its row sum zero. Let \(R_c=\operatorname{diag}(1/\tau_c,\,1/g\tau_c)\), and let \(R_e\) be \(1/\tau_e\) times the unit matrix. The elements of \(e^{(G_0-R_c)t}\) give the probability that A is still empty after \(t\) and B has reached a given state. Define
\[
U_0=\int_0^\infty e^{(G_0-R_c)t}dt=(R_c-G_0)^{-1},\qquad U_1=(R_e-G_1)^{-1}.
\]
From the start of one empty dwell to the start of the next, B changes according to \(P=U_0R_cU_1R_e\). Let the row vector \(\alpha\), with \(\alpha P=\alpha\) and unit sum, describe B at these starts, and let \(\mathbf 1\) be the column of ones. Integrating the survival probability, and \(2t\) times it, gives
\[
m=\alpha U_0\mathbf 1,\qquad v=2\alpha U_0^2\mathbf 1-m^2 .
\]
For the product of two dwells, the first contributes \(\int_0^\infty t\,e^{(G_0-R_c)t}R_c\,dt=U_0^2R_c\). The factor \(U_1R_e\) completes that cycle, \(P^{k-1}\) covers the cycles between, and \(U_0\mathbf 1\) is the mean of the last dwell:
\[
C_k=\alpha U_0^2R_cU_1R_eP^{k-1}U_0\mathbf 1-m^2=\alpha U_0P^kU_0\mathbf 1-m^2 .
\]
For \(g=1\), \((R_c-G_0)\mathbf 1=\mathbf 1/\tau_c\), so \(U_0\mathbf 1=\tau_c\mathbf 1\). With \(P\mathbf 1=\mathbf 1\) this gives \(C_k=0\) and \(v=\tau_c^2\), the earlier result.

For \(g=1.10\), neighbouring empty dwells have a correlation of only 0.0018. It persists, however, for about the relaxation time of B, \(1/(1/2.0+1/1.0)=0.67\) s, or some 17 cycles. The sum over \(k\) therefore adds roughly \(2\times17\times0.0018\approx0.06\) to the relative variance bracket. The full formula gives a standard error of 5.15 percent at 400 dwells (5.16 percent in the simulation), and 425 dwells are needed for 5 percent with the plain mean of all empty dwells.

The mean empty dwell also becomes 3.1 percent longer than that of the lone trap. Averaging over more dwells sharpens the estimate of this shifted mean but does not undo the shift. Sorting by the state of B does: the total time with both traps empty, divided by the number of captures by A while B is empty, estimates \(\tau_c\) itself. Only about 69 percent of the captures enter that count, so its error at 400 cycles is about 6 percent.

## Comparison with real devices

Mean times of oxide traps in small silicon transistors differ widely from trap to trap, and the values used here are examples. The coupling of 10 percent is likewise a chosen value, not one calculated from the distance between two traps. In a real measurement the rates can drift, and the recording itself can miss or invent transitions. The following estimates show the size of such effects for this record, with assumed values for the sampling, the drifts and the noise.

- **Sampling.** With samples every \(\Delta=0.0001\) s, short dwells are missed. The two-state signal relaxes at the rate \(1/\tau_c+1/\tau_e\), so an empty trap is found filled one sample later with probability \(\frac{\tau_e}{\tau_c+\tau_e}(1-e^{-x})\), where \(x=\Delta(1/\tau_c+1/\tau_e)\). The apparent mean, \(\Delta\) divided by this probability, is \(\tau_c\,x/(1-e^{-x})\). Both times come out 0.67 percent too long, and their ratio is unaffected. This holds for instantaneous samples. A recorder that averages over each interval and applies a threshold at half the step misses more short dwells, about 0.84 percent here, and at much coarser sampling it also shifts the ratio slightly.
- **Temperature.** For an activation energy of 0.50 eV, a drift of 0.1 K has, by its end, changed a mean time by \(0.50\times0.1/(0.02585\times300)\), or 0.64 percent. A constant offset of 1 K throughout the record would change it by about 6 percent, more than the statistical error.
- **Gate voltage.** If \(\tau_c\) changes tenfold per 0.2 V, a drift of 0.0002 V has, by its end, changed it by 0.23 percent. If either drift is steady, the average over the record changes by about half as much.
- **Amplifier noise.** For Gaussian noise with a standard deviation one tenth of the current step, and a threshold at half the step, 0.046 samples on the wrong side of the threshold are expected in the whole record. A single wrong sample inside a dwell would add two false transitions.

A defect with further internal states may have dwells that are not exponential. If they are still independent and their standard deviation is \(\kappa\tau\), the same derivation gives \(N=\kappa^2/0.05^2=400\,\kappa^2\). The number 400 is thus tied to \(\kappa=1\). The main values are collected in the numerical output below.

## Numbers as computed

```
target relative standard error: 5.0 %
dwells needed, one state: 400
dwells needed for 10 %: 100
dwells needed for 2 %: 2500
dwells needed for 1 %: 10000
small-step dwell variance / tau^2: 0.9995
Fisher information per dwell * tau^2: 1.000000
rms error of sum/(N+1), N = 400: 4.9938 %
mean capture time tau_c: 0.030 s
mean emission time tau_e: 0.010 s
standard error of tau_c: 0.0015 s
standard error of tau_e: 0.0005 s
transitions for both states: 800
mean record length: 16.0 s
simulated records: 20000
simulated relative error of tau_c: 4.99 %
probability within 5 %, gamma law: 0.6829
probability within 5 %, simulated: 0.6844
probability within 10 %, gamma law: 0.9546
probability within 10 %, simulated: 0.9549
temperature: 300 K
thermal energy kT: 0.02585 eV
error of ln(tau_c/tau_e), sqrt(2/N): 0.0707
error of ln(tau_c/tau_e), simulated: 0.0709
effective trap level E_T - E_F: 0.0284 eV
standard error of trap level: 0.0018 eV
level shift from degeneracy two: 0.0179 eV
second trap, capture time: 2.0 s
second trap, emission time: 1.0 s
dwells needed, independent second trap: 400
coupling factor of capture times: 1.10
coupled: shift of mean empty dwell: 3.12 %
coupled: correlation of next dwells: 0.00181
coupled: error at N = 400, exact: 5.15 %
coupled: error at N = 400, simulated: 5.16 %
coupled: dwells needed: 425
sampling interval: 0.0001 s
sampling: lengthening of both times: 0.67 %
activation energy: 0.50 eV
temperature drift: 0.1 K
temperature drift: change of dwell time: 0.64 %
gate voltage per decade of tau_c: 0.2 V
gate voltage drift: 0.0002 V
gate voltage drift: change of tau_c: 0.23 %
current step / noise deviation: 10
expected false crossings in record: 0.046
```
